**Question.** Carbon crosses the wall of a long austenitic iron tube, carburised inside and decarburised outside. The radii are $a=$ 4 mm and $b=$ 8 mm, and the gases hold the surfaces at $c_a=$ 10²¹ cm⁻³ and $c_b=$ 10²⁰ cm⁻³. How does the steady flow per tube length respond if, one at a time,

1. the two surface concentrations are swapped,
2. $c_a$ is doubled,
3. $c_b$ is raised to 5 × 10²⁰ cm⁻³,
4. $b$ is doubled,
5. $a$ and $b$ are both doubled?

*Premises.* The wall is isothermal and single-phase, without sources or sinks. Transport is radial, outward flow counts as positive, and $J=-D(c)\,dc/dr$. The model diffusivity is $D=D_0(1+c/c_*)$, with assumed $D_0=$ 10⁻⁷ cm²/s and $c_*=$ 5 × 10²⁰ cm⁻³.

**Beside "the flux is constant".** Conservation fixes the flow $\Phi=A(r)J$ through every shell. In a tube of length $\ell$, $A=2\pi r\ell$, so $J$ falls as $1/r$.

**Beside "integrate".** Define the Kirchhoff potential $\Theta(c)=\int_{c_b}^{c}D(c')\,dc'$. Then $J=-d\Theta/dr$, and integrating $\Phi/A=-d\Theta/dr$ across the wall gives

$$\Phi\int\frac{dr}{A}=\Theta(c_a)=\bar D\,(c_a-c_b),\qquad \bar D=\frac{1}{c_a-c_b}\int_{c_b}^{c_a}D\,dc .$$

The mean $\bar D$ is taken over concentration, not over position.

| Wall | $\Phi/[\bar D(c_a-c_b)]$ | $\Theta$ is linear in |
|---|---|---|
| plane, area $S$, thickness $L$ | $S/L$ | $x$ |
| tube, length $\ell$ | $2\pi\ell/\ln(b/a)$ | $\ln r$ |
| sphere | $4\pi ab/(b-a)$ | $1/r$ |

For constant $D$, $c$ itself has these linear profiles.

**Beside "predict": reasoning first.**

1. The integral changes sign and the geometry factor stays. The flow reverses at equal size.
2. The difference $c_a-c_b$ more than doubles, because $c_b>0$ stays fixed. $\bar D$ rises too. The flow more than doubles.
3. The difference shrinks while $\bar D$ grows. The integral decides: raising $c_b$ removes a strip of positive area under $D(c)$, so the flow falls. Because $\bar D$ grows, it falls by a smaller factor than the difference does.
4. The wall becomes three times as thick, so the flow falls. Each added shell has a larger area than those inside it and adds less resistance per thickness, so the flow stays above one third.
5. Only the ratio $b/a$ enters, so nothing changes. Doubling all wall dimensions would halve the plane's flow per area and double the sphere's total flow.

**Beside "predict": calculation.** For the linear law,

$$\frac{\Phi}{\ell}=\frac{2\pi D_0(c_a-c_b)}{\ln(b/a)}\left[1+\frac{c_a+c_b}{2c_*}\right].$$

| Case | $\Phi/\ell$ (cm⁻¹ s⁻¹) | Ratio to original |
|---|---|---|
| original | 1.71 × 10¹⁵ | 1 |
| 1 | −1.71 × 10¹⁵ | −1.00 |
| 2 | 5.34 × 10¹⁵ | 3.12 |
| 3 | 1.13 × 10¹⁵ | 0.661 |
| 4 | 8.57 × 10¹⁴ | 0.500 |
| 5 | 1.71 × 10¹⁵ | 1.00 |

In case 3 the concentration difference alone would give a ratio of 0.556; the larger $\bar D$ accounts for the rest.

**Beside "the profile is logarithmic".** Here that holds for $\Theta$. Solving the quadratic for $c$ gives

$$c(r)=-c_*+\sqrt{(c_*+c_b)^2+\left[(c_*+c_a)^2-(c_*+c_b)^2\right]\frac{\ln(b/r)}{\ln(b/a)}} .$$

Inserting this profile in $-2\pi rD(c)\,dc/dr$ returns the same $\Phi/\ell$ at every radius.